# DFT+U forces and stress with Löwdin projectors

The Hubbard correction in DFT+U depends on how many electrons occupy a chosen set of atom-centred orbitals. These orbitals travel with their atoms, and after orthogonalisation they also change shape when a neighbour moves. Both effects enter the forces and the stress. We derive their contribution twice, first from a variational principle and then from the resolvent of the Hamiltonian.

## Definitions

### States and projectors

Take a periodic cell of volume $\Omega$, collinear spins $s$, and a fixed set of $\mathbf k$ points with weights $w_k$ that sum to 1. The basis consists of orthonormal plane waves $\Omega^{-1/2}e^{i\mathbf q\cdot\mathbf r}$, where $\mathbf q=\mathbf k+\mathbf G$ and $\mathbf G$ is a reciprocal lattice vector. Pseudopotentials are taken to be norm-conserving.

For each $\mathbf k$ and $s$, the columns of a matrix $C$ hold the coefficients of a fixed number of fully occupied states. Then $C^\dagger C=1$, and the density matrix is $\rho=CC^\dagger$. We suppress the labels $\mathbf k$ and $s$ on such matrices.

A rigid atomic orbital $\mu$, centred at $\boldsymbol\tau_\mu$ and with Fourier transform $\tilde\varphi_\mu$, has the Bloch-sum coefficients

$$B_{\mathbf q\mu}=\Omega^{-1/2}\,\tilde\varphi_\mu(\mathbf q)\,e^{-i\mathbf q\cdot\boldsymbol\tau_\mu}.\tag{1}$$

We require these columns to be linearly independent, so that their overlap matrix $O$ is positive definite. The Löwdin projector orbitals are the columns of $W$:

$$O=B^\dagger B,\qquad X=O^{-1/2},\qquad W=BX.\tag{2}$$

Here $X$ is the positive definite inverse square root, and $W^\dagger W=XOX=1$. The orbital set may include atoms that carry no Hubbard correction.

### Energy and Hamiltonian

Let $W_I$ be the columns of $W$ that belong to Hubbard site $I$. The occupation matrix and the Hubbard energy per cell are

$$n^{Is}=\sum_k w_k\,W_I^\dagger\rho\,W_I,\qquad E_U=\frac U2\sum_{Is}\mathrm{Tr}\big[n^{Is}(1-n^{Is})\big],\tag{3}$$

with a constant $U$. A trace runs over orbitals or plane waves according to its argument.

The total energy is $E=E_0+E_U$. The part $E_0$ contains the kinetic, ionic, Hartree and exchange-correlation energies, and its variation $\delta E_0=\sum_{ks}w_k\mathrm{Tr}[H^0\delta\rho]$ defines $H^0$. The DFT+U Hamiltonian is

$$H=H^0+V,\qquad V=\sum_I W_I\,v^{Is}\,W_I^\dagger,\qquad v^{Is}=U\left(\tfrac12-n^{Is}\right).\tag{4}$$

### Two kinds of derivative

Let $\lambda$ be an atomic coordinate or a strain component. A prime denotes the total derivative with respect to $\lambda$, following the self-consistent solution. The symbol $\partial$ denotes the derivative with the coefficients $C$ frozen. The two coincide for $B$, $O$, $X$ and $W$, which do not contain $C$.

A symmetric strain $\varepsilon$ maps $\mathbf r$ to $(1+\varepsilon)\mathbf r$. Fractional atomic coordinates, fractional $\mathbf k$ points and the list of plane waves stay fixed. The force on atom $J$ and the stress are

$$F_{J\alpha}=-\frac{dE}{d\tau_{J\alpha}},\qquad \sigma_{\alpha\beta}=\frac1\Omega\frac{dE}{d\varepsilon_{\alpha\beta}}.$$

Stress is thus positive in tension, and $dE=\Omega\sum_{\alpha\beta}\sigma_{\alpha\beta}\,d\varepsilon_{\alpha\beta}$.

## The result

The Hubbard parts of the force and stress are

$$F^U_{J\alpha}=-U\sum_{Is}\mathrm{Tr}\left[\left(\tfrac12-n^{Is}\right)\frac{\partial n^{Is}}{\partial\tau_{J\alpha}}\right],\qquad
\sigma^U_{\alpha\beta}=\frac U\Omega\sum_{Is}\mathrm{Tr}\left[\left(\tfrac12-n^{Is}\right)\frac{\partial n^{Is}}{\partial\varepsilon_{\alpha\beta}}\right].\tag{5}$$

The derivative of the occupations acts on the projectors and leaves $\rho$ frozen:

$$\partial n^{Is}=\sum_k w_k\left(\partial W_I^\dagger\,\rho\,W_I+W_I^\dagger\rho\,\partial W_I\right),\qquad \partial W=\partial B\,X+B\,\partial X.\tag{6}$$

Write $O=Y\,\mathrm{diag}(z_i)\,Y^\dagger$ with $Y$ unitary. In this eigenbasis,

$$\big(Y^\dagger\,\partial X\,Y\big)_{ij}=-\frac{\big(Y^\dagger\,\partial O\,Y\big)_{ij}}{\sqrt{z_iz_j}\,\big(\sqrt{z_i}+\sqrt{z_j}\big)},\qquad \partial O=\partial B^\dagger B+B^\dagger\partial B.\tag{7}$$

The matrix $Y$ belongs to the geometry at which the derivative is taken, and it is not differentiated.

The remaining input, $\partial B$, follows from (1). Moving atom $J$ changes the phase of its own orbitals, so $\partial B_{\mathbf q\mu}/\partial\tau_{J\alpha}=-iq_\alpha B_{\mathbf q\mu}$ for $\mu$ on $J$, and the derivative is zero for the other orbitals. Strain sends $\mathbf q$ to $(1+\varepsilon)^{-1}\mathbf q$ and $\Omega$ to $\Omega\det(1+\varepsilon)$, leaving $\mathbf q\cdot\boldsymbol\tau_\mu$ unchanged. At $\varepsilon=0$ this gives

$$\frac{\partial B_{\mathbf q\mu}}{\partial\varepsilon_{\alpha\beta}}=-\frac{\delta_{\alpha\beta}}2B_{\mathbf q\mu}-\frac{e^{-i\mathbf q\cdot\boldsymbol\tau_\mu}}{2\sqrt\Omega}\left(q_\alpha\frac{\partial\tilde\varphi_\mu}{\partial q_\beta}+q_\beta\frac{\partial\tilde\varphi_\mu}{\partial q_\alpha}\right).\tag{8}$$

## Route 1: stationarity and a matrix equation

This route starts from the premise that $E$ is stationary with respect to $C$ under the constraint $C^\dagger C=1$.

### Step 1. Vary the Hubbard energy

For any change $\delta n$, the cyclic property of the trace gives $\delta\,\mathrm{Tr}[n^2]=2\,\mathrm{Tr}[n\,\delta n]$, whether or not $n$ and $\delta n$ commute. Therefore

$$\delta E_U=U\sum_{Is}\mathrm{Tr}\left[\left(\tfrac12-n^{Is}\right)\delta n^{Is}\right]=\sum_{Is}\mathrm{Tr}\big[v^{Is}\,\delta n^{Is}\big].\tag{9}$$

At fixed geometry, $\delta n^{Is}=\sum_kw_kW_I^\dagger\,\delta\rho\,W_I$. Inserting this in (9) and cycling $W_I$ to the front gives $\delta E_U=\sum_{ks}w_k\mathrm{Tr}[V\delta\rho]$. The Hamiltonian (4) is thus the gradient of the total energy with respect to $\rho$. With $\delta\rho=\delta C\,C^\dagger+C\,\delta C^\dagger$,

$$\delta E=\sum_{ks}w_k\,\mathrm{Tr}\big[\delta C^\dagger HC+C^\dagger H\,\delta C\big].\tag{10}$$

### Step 2. Impose stationarity

Enforce the constraint with a Hermitian matrix $\Lambda$ of Lagrange multipliers for each $\mathbf k$ and $s$. Making $E-\sum_{ks}w_k\mathrm{Tr}[\Lambda(C^\dagger C-1)]$ stationary gives

$$HC=C\Lambda,\qquad C^\dagger H=\Lambda C^\dagger.\tag{11}$$

### Step 3. Remove the response of the states

When $\lambda$ changes, the energy changes explicitly and through $C$. The second contribution is (10) with $\delta C$ replaced by $C'$. Using (11),

$$E'=\partial E+\sum_{ks}w_k\,\mathrm{Tr}\big[\Lambda\,(C'^\dagger C+C^\dagger C')\big].$$

The inner bracket is the derivative of $C^\dagger C=1$, so it vanishes. Hence $E'=\partial E_0+\partial E_U$. Applying (9) to the explicit change gives

$$E'=\partial E_0+\sum_{Is}\mathrm{Tr}\big[v^{Is}\,\partial n^{Is}\big].\tag{12}$$

The first term is the ordinary DFT expression, evaluated with the DFT+U states. The second term, multiplied by $-1$ for a displacement or by $1/\Omega$ for a strain, is (5). The product rule applied to (3) and (2) at frozen $\rho$ gives (6).

The response that has dropped out is that of the sum $E_0+E_U$. It cancels between the two parts, which is why (5) contains $\partial n$ in place of the relaxed derivative $n'$.

### Step 4. Differentiate the inverse square root

Differentiating $OO^{-1}=1$ gives $\partial(O^{-1})=-O^{-1}\,\partial O\,O^{-1}$. Differentiating $X^2=O^{-1}$, with the order of the factors kept, then gives the Sylvester equation

$$X\,\partial X+\partial X\,X=-O^{-1}\,\partial O\,O^{-1}.\tag{13}$$

Multiply by $Y^\dagger$ on the left and by $Y$ on the right. Both $X$ and $O^{-1}$ become diagonal, so each matrix element obeys its own scalar equation:

$$\left(\frac1{\sqrt{z_i}}+\frac1{\sqrt{z_j}}\right)\big(Y^\dagger\partial X\,Y\big)_{ij}=-\frac{\big(Y^\dagger\partial O\,Y\big)_{ij}}{z_iz_j}.$$

The factor on the left equals $(\sqrt{z_i}+\sqrt{z_j})/\sqrt{z_iz_j}$ and is positive. Dividing by it yields (7) as the unique solution. The same positivity makes the linear map in (13) invertible, so $X$ is differentiable by the implicit function theorem.

## Route 2: resolvents and explicit cancellation

This route starts from the self-consistent eigenvalue problem of $H$, with a gap between occupied and empty levels. It keeps the response of the potential in every term until the terms are added.

### Step 1. Write the energy through the eigenvalues

The sum of occupied eigenvalues is the band energy, $E_b=\sum_{ks}w_k\mathrm{Tr}[\rho H]$. By (3) and (4), its Hubbard part is $U\sum_{Is}\mathrm{Tr}[(\tfrac12-n^{Is})n^{Is}]$. This falls short of $E_U$ by $(U/2)\sum_{Is}\mathrm{Tr}[(n^{Is})^2]$. Therefore

$$E=E_b+D_0+D_U,\tag{14}$$

$$D_0=E_0-\sum_{ks}w_k\mathrm{Tr}[\rho H^0],\qquad D_U=\frac U2\sum_{Is}\mathrm{Tr}\big[(n^{Is})^2\big].$$

### Step 2. Differentiate the band energy

For each $\mathbf k$ and $s$, define the resolvent $R(\omega)=(\omega-H)^{-1}$. Choose a counterclockwise contour that encloses the occupied eigenvalues and none of the empty ones. The residue theorem gives

$$\rho=\frac1{2\pi i}\oint R\,d\omega,\qquad E_b=\sum_{ks}\frac{w_k}{2\pi i}\oint\omega\,\mathrm{Tr}R\;d\omega.$$

Because of the gap, the same contour serves for all nearby $\lambda$. Differentiating $(\omega-H)R=1$ gives $R'=RH'R$ and $dR/d\omega=-R^2$. It follows that

$$\mathrm{Tr}R'=\mathrm{Tr}[R^2H']=-\frac{d}{d\omega}\mathrm{Tr}[RH'].$$

Integration by parts around the closed contour leaves no boundary term, so

$$E_b'=\sum_{ks}\frac{w_k}{2\pi i}\oint\mathrm{Tr}[RH']\,d\omega=\sum_{ks}w_k\,\mathrm{Tr}\big[\rho\,(H^0)'+\rho\,V'\big].\tag{15}$$

### Step 3. Add up the response terms

The Hubbard potential changes through the projectors and through the relaxed occupations:

$$V'=\sum_I\Big(\partial W_I\,v^{Is}W_I^\dagger+W_I\,v^{Is}\,\partial W_I^\dagger-U\,W_I\,(n^{Is})'\,W_I^\dagger\Big).$$

Take the trace with $\rho$ and sum over $\mathbf k$ and $s$. The first two terms assemble into the combination $\partial n^{Is}$ written in (6). In the third, self-consistency identifies $\sum_kw_kW_I^\dagger\rho W_I$ with $n^{Is}$. Thus

$$\sum_{ks}w_k\mathrm{Tr}[\rho V']=\sum_{Is}\mathrm{Tr}\big[v^{Is}\partial n^{Is}\big]-U\sum_{Is}\mathrm{Tr}\big[n^{Is}(n^{Is})'\big].\tag{16}$$

Next, the definition of $H^0$ gives $E_0'=\partial E_0+\sum_{ks}w_k\mathrm{Tr}[H^0\rho']$. The terms in $\rho'$ therefore cancel within $D_0'$, and

$$D_0'=\partial E_0-\sum_{ks}w_k\mathrm{Tr}\big[\rho\,(H^0)'\big],\qquad D_U'=U\sum_{Is}\mathrm{Tr}\big[n^{Is}(n^{Is})'\big].\tag{17}$$

Now add (15) and (17), using (16). The response $(H^0)'$ cancels between $E_b'$ and $D_0'$. The response $(n^{Is})'$ cancels between $E_b'$ and $D_U'$. What remains is

$$E'=\partial E_0+U\sum_{Is}\mathrm{Tr}\left[\left(\tfrac12-n^{Is}\right)\partial n^{Is}\right],$$

and the definitions of force and stress turn the last term into (5).

### Step 4. Write the inverse square root as an integral

For $z>0$, the arctangent integral gives $z^{-1/2}=(2/\pi)\int_0^\infty dt/(z+t^2)$. Applied to every eigenvalue of $O$, it gives

$$X=\frac2\pi\int_0^\infty(O+t^2)^{-1}\,dt.$$

The integrand is an ordinary matrix inverse, so

$$\partial X=-\frac2\pi\int_0^\infty(O+t^2)^{-1}\,\partial O\,(O+t^2)^{-1}\,dt.\tag{18}$$

Differentiation under the integral is allowed because the norm of this integrand is at most $\|\partial O\|/(z_{\min}+t^2)^2$, which is integrable. Here $z_{\min}$ is the smallest eigenvalue of $O$.

In the eigenbasis of $O$, (18) multiplies element $ij$ of $-\partial O$ by a scalar integral. For $z_i\ne z_j$, partial fractions give

$$\frac2\pi\int_0^\infty\frac{dt}{(z_i+t^2)(z_j+t^2)}=\frac{z_i^{-1/2}-z_j^{-1/2}}{z_j-z_i}=\frac1{\sqrt{z_iz_j}\,\big(\sqrt{z_i}+\sqrt{z_j}\big)}.$$

The last form extends to $z_i=z_j$ by continuity. This establishes (7) a second time.

## What each route assumes

Both routes use the following premises.

- **A fixed orthonormal basis.** The list of plane waves does not change with $\lambda$, and the normalisation condition contains no geometry. The stress is therefore the derivative at a constant number of plane waves.
- **Fixed band filling.** The number of occupied states at each $\mathbf k$ and $s$ is constant.
- **A smooth solution.** The energy is a differentiable function of $\rho$ and $\lambda$, and one self-consistent solution is followed differentiably.
- **Constant $U$.** A prescribed dependence $U(\lambda)$ would add $U'E_U/U$ to $E'$, as (3) shows.
- **A positive definite overlap.** Every $z_i$ is greater than zero.

They differ in how they dispose of the electronic response and in how they reach (7).

| | Route 1 | Route 2 |
|---|---|---|
| Starting point | $E$ is stationary under $C^\dagger C=1$ | $\rho$ is a spectral projector of the $H$ built from it |
| Spectrum of $H$ | No gap is used | A gap keeps the contour clear of the poles |
| Differentiable objects | A choice of the states $C$ | The matrix $H$; no individual state is differentiated |
| Why the response vanishes | The constraint is preserved | It cancels against $D_0'$ and $D_U'$ |
| Use of self-consistency | Equation (11) | The same $n$ appears in $v$, in $D_U$ and in $W_I^\dagger\rho W_I$ |
| Use of $z_i>0$ | Equation (13) has a unique solution | The integral (18) converges |

Neither route requires distinct eigenvalues of $O$, or that $O$ and $\partial O$ commute. If they do commute, the elements of $\partial O$ between unequal eigenvalues vanish, and (7) reduces to the scalar rule $\partial X=-\tfrac12O^{-3/2}\partial O$.

Every denominator in (7) is at least $2z_{\min}^{3/2}$. In the Frobenius norm, which a unitary change of basis preserves, this gives

$$\|\partial X\|\le\frac{\|\partial O\|}{2z_{\min}^{3/2}}.$$

The smallest overlap eigenvalue therefore bounds how strongly an error in $\partial O$ can be amplified in $\partial X$.

## Worked example: antiferromagnetic NiO under rhombohedral strain

### Geometry

NiO has the rock-salt structure and type-II antiferromagnetic order, meaning that the Ni spin alternates between successive (111) planes. We use the cubic lattice constant $a$ = 4.171 Å (compiled value, listed by Liu 2019).

The magnetic cell is spanned by $a(1,\tfrac12,\tfrac12)$ and its permutations, with $\Omega=a^3/2$ = 36.3 Å³. The Ni atoms lie at the origin and at $a(1,1,1)$. The O atoms lie at $\tfrac12a(1,1,1)$ and $\tfrac32a(1,1,1)$. The ordering wave vector is $\mathbf Q=(\pi/a)(1,1,1)$.

Rhombohedral strain sets all off-diagonal elements of $\varepsilon$ to $\gamma$ and the diagonal ones to zero. Lengths scale by $1+2\gamma$ along [111] and by $1-\gamma$ across it. To first order, the distance between antiparallel Ni neighbours along [110] changes by the fraction $+\gamma$. The distance between parallel neighbours along $[1\bar10]$ changes by $-\gamma$.

We also shift both O atoms by $u$ = 0.1 Å along [111] and evaluate the derivatives at $\gamma=0$. The threefold axis makes the three shear stresses equal. Translation by $a(1,1,1)$ combined with spin reversal makes the two oxygen forces equal. The shear stress and the force along [111] on each O atom are therefore

$$\sigma^U_{xy}=\frac1{6\Omega}\frac{\partial E_U}{\partial\gamma},\qquad F^U=-\frac12\frac{\partial E_U}{\partial u}.$$

### A model for the electrons

The electronic structure is an assumed model on this lattice, so the numbers below belong to the model and are not properties of NiO.

- Each atom carries one Gaussian orbital, $\tilde\varphi=(4\pi b^2)^{3/4}e^{-q^2b^2/2}$. The assumed widths are $b$ = 0.6 Å for Ni and 0.7 Å for O.
- We use the single point $\mathbf k=0$. The orbitals are expanded in the 23 plane waves that have $|\mathbf G|\le4\pi/a$ in the unstrained cell.
- The Ni sites carry an assumed $U$ = 5 eV.
- The energy $E_0$ consists of the kinetic energy and a staggered potential $\mp\Delta\cos(\mathbf Q\cdot\mathbf r)$ for spin up and down, with an assumed $\Delta$ = 6 eV. This potential deforms with the cell.
- There is one electron of each spin, restricted to the span of $|0\rangle=\Omega^{-1/2}$ and $|1\rangle=(2/\Omega)^{1/2}\cos(\mathbf Q\cdot\mathbf r)$.

These two functions are orthonormal and have fixed plane-wave coefficients. Both derivations therefore apply, with $H$ a $2\times2$ matrix in their span.

The sums and the differences of the two orbitals of each species are even and odd under translation by $a(1,1,1)$. The overlap matrix thus splits into two real $2\times2$ blocks, each coupling Ni to O. The even block has eigenvalues 0.616 and 1.54, and the odd block has 0.863 and 1.02.

Let $p_0$ and $p_1$ be the components of the first Ni Löwdin orbital along $|0\rangle$ and $|1\rangle$. Equation (2) gives $p_0$ = 0.401 and $p_1$ = 0.560. The second Ni orbital has components $p_0$ and $-p_1$.

Write the spin-up and spin-down states as $\cos\theta\,|0\rangle\pm\sin\theta\,|1\rangle$. Each of the occupations $n_\pm=(p_0\cos\theta\pm p_1\sin\theta)^2$ then occurs once on each Ni site, and

$$E=2T\sin^2\theta-\sqrt2\,\Delta\sin2\theta+U\sum_\pm n_\pm(1-n_\pm),\tag{19}$$

where $T=\hbar^2Q^2/2m_e$ = 6.48 eV and $m_e$ is the electron mass.

Solving $dE/d\theta=0$ gives $\theta$ = 0.464 rad, with $n_+$ = 0.371 and $n_-$ = 0.0116. This state is the lower eigenvector of $H$ and lies 11.6 eV below the upper one, so the premises of both routes hold.

### Force and stress

At frozen $\theta$, equations (5) and (6) become

$$\partial E_U=2U\sum_\pm\left(\tfrac12-n_\pm\right)\partial n_\pm,$$

$$\partial n_\pm=2\,(p_0\cos\theta\pm p_1\sin\theta)\,(\partial p_0\cos\theta\pm\partial p_1\sin\theta).$$

For Route 1 we evaluate these expressions with $\partial X$ from (7). For Route 2 we take the trace of $\rho$ with the projector terms of $V'$, and obtain $\partial X$ by numerical integration of (18).

As a check we take central differences of (19), with steps of 0.00001 in $\gamma$ and in $u/a$, solving for $\theta$ again at each geometry. The model's $E_0$ has no explicit dependence on $u$. It depends on strain through $T\propto(1+2\gamma)^{-2}$, so we subtract $\partial E_0/\partial\gamma=-8T\sin^2\theta$ from the strain difference to isolate the Hubbard part.

| Method | $F^U$ on each O atom (meV/Å) | $\sigma^U_{xy}$ (MPa) |
|---|---|---|
| Route 1 | 14.57 | 106.0 |
| Route 2 | 14.57 | 106.0 |
| Central difference of the relaxed energy | 14.57 | 106.0 |
| Equation (6) with $\partial X$ left out | 3.621 | 117.5 |

The two routes agree with each other and with the derivative of the relaxed energy. Leaving out $\partial X$ changes the force by 75 % and the shear stress by 11 %.

The oxygen atoms feel a Hubbard force although they carry no $U$. With unorthogonalised projectors, $W_I$ would be the Ni columns of $B$, which do not depend on $u$, and this force would vanish. It arises because $O^{-1/2}$ mixes the oxygen orbitals into the Ni projectors.